# Frustrated three-well tunnelling around an E × e conical intersection: a program that tests the result

```python
"""
Result under test: in the E x e Jahn-Teller problem with three deep wells,
the electronic sign change around the central conical intersection puts the
vibronic doublet BELOW the singlet by 3 t (t = hop between two well states).

H = -1/2 Laplacian + 1/2 rho^2 + X sigma_z + Y sigma_x
X = F x + G (x^2 - y^2),  Y = F y - 2 G x y
Energy unit: hbar*omega. Length unit: sqrt(hbar/(M omega)).
F, G: linear and quadratic coupling. Wells lie at angles 0, 120, 240 degrees.
The Hamiltonian is diagonalised on a sinc grid cut to a disc.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

WELL_ANGLES = np.array([0.0, 2*np.pi/3, 4*np.pi/3])


def disc_grid(step, radius):
    """Grid points (none at the origin) and kinetic-energy matrix."""
    n = int(np.ceil(radius/step)) + 1
    ix, iy = np.meshgrid(np.arange(-n, n), np.arange(-n, n))
    ix, iy = ix.ravel(), iy.ravel()
    keep = np.hypot(ix + 0.5, iy + 0.5)*step < radius
    ix, iy = ix[keep], iy[keep]
    d = np.arange(2*n + 1)
    line = np.empty(len(d))
    line[0] = np.pi**2/(6*step**2)
    line[1:] = (-1.0)**d[1:]/(step*d[1:])**2
    dx = np.abs(ix[:, None] - ix[None, :])
    dy = np.abs(iy[:, None] - iy[None, :])
    kinetic = line[dx]*(dy == 0) + line[dy]*(dx == 0)
    return (ix + 0.5)*step, (iy + 0.5)*step, kinetic


def coupling(x, y, F, G):
    return F*x + G*(x**2 - y**2), F*y - 2*G*x*y


def two_state(grid, F, G, strain=0.0, extra=0.0, count=6):
    """Lowest levels of the full two-component problem."""
    x, y, kinetic = grid
    X, Y = coupling(x, y, F, G)
    V = 0.5*(x**2 + y**2) + extra
    H = np.block([[kinetic + np.diag(V + X + strain), np.diag(Y)],
                  [np.diag(Y), kinetic + np.diag(V - X - strain)]])
    return eigh(H, subset_by_index=[0, count - 1])


def sign_free_surface(grid, F, G, count=6):
    """Lower surface with its scalar correction but WITHOUT the sign change."""
    x, y, kinetic = grid
    X, Y = coupling(x, y, F, G)
    size2 = X**2 + Y**2
    theta_x = (X*(-2*G*y) - Y*(F + 2*G*x))/size2
    theta_y = (X*(F - 2*G*x) - Y*(-2*G*y))/size2
    V = 0.5*(x**2 + y**2) - np.sqrt(size2) + (theta_x**2 + theta_y**2)/8
    return eigh(kinetic + np.diag(V), subset_by_index=[0, count - 1])


def well_states(levels, vectors, grid, rho0, with_spinor):
    """Orthonormal well states projected from the triad, and their H matrix."""
    x, y, _ = grid
    trials = []
    for a in WELL_ANGLES:
        g = np.exp(-0.5*((x - rho0*np.cos(a))**2 + (y - rho0*np.sin(a))**2))
        if with_spinor:
            g = np.concatenate([-np.sin(a/2)*g, np.cos(a/2)*g])
        trials.append(g/np.linalg.norm(g))
    triad = vectors[:, :3]
    u, _, vt = np.linalg.svd(triad.T @ np.array(trials).T)
    rotation = u @ vt
    return triad @ rotation, rotation.T @ np.diag(levels[:3]) @ rotation


def couplings_from(ratio, e_jt):
    """F and G from barrier/E_JT and E_JT in units of hbar*omega."""
    G = ratio/(4 - 2*ratio)
    return np.sqrt(2*e_jt*(1 - 2*G)), G


def loop_sign(radius, F, G):
    """Sign gained by the lower electronic state carried round a circle."""
    states = []
    for a in np.linspace(0, 2*np.pi, 600, endpoint=False):
        X, Y = coupling(radius*np.cos(a), radius*np.sin(a), F, G)
        states.append(np.linalg.eigh(np.array([[X, Y], [Y, -X]]))[1][:, 0])
    s = np.array(states)
    return int(np.prod(np.sign(np.sum(s*np.roll(s, -1, axis=0), axis=1))))


# ---- inputs: rough typical values, Cu2+ on an octahedral oxide site ----
quantum = 40.0           # meV
jt_energy = 200.0        # meV
barrier = 40.0           # meV
mass_u = 16.0            # moving mass, atomic mass units
strain_coupling = 1500.0  # meV per unit strain
spin_orbit = 100.0       # meV
cubic_splitting = 1200.0  # meV

F, G = couplings_from(barrier/jt_energy, jt_energy/quantum)
rho0, rho_saddle, rho_outer = F/(1 - 2*G), F/(1 + 2*G), F/G
mev = const.e*1e-3
length = 1e10*const.hbar/np.sqrt(mass_u*const.atomic_mass*quantum*mev)
k_mev = const.k/mev

# ---- surface: scan against the closed formulas ----
r = np.linspace(0.5, 8, 7501)[:, None]
angle = np.linspace(0, 2*np.pi/3, 121)[None, :]
Xs, Ys = coupling(r*np.cos(angle), r*np.sin(angle), F, G)
trough = (0.5*r**2 - np.hypot(Xs, Ys)).min(axis=0)
scan_depth = -trough.min()*quantum
scan_barrier = (trough.max() - trough.min())*quantum
assert abs(scan_depth - F**2/(2*(1 - 2*G))*quantum) < 1e-3
assert abs(scan_barrier - 2*G*F**2/(1 - 4*G**2)*quantum) < 1e-3
assert abs(scan_barrier - barrier) < 1e-3

# ---- electronic sign on inner and outer loops ----
sign_inner = loop_sign(0.5*rho_outer, F, G)
sign_outer = loop_sign(2.0*rho_outer, F, G)
assert sign_inner == -1 and sign_outer == 1

# ---- full problem: doublet below singlet ----
grid = disc_grid(0.5, 7.5)
x, y, _ = grid
E, vec = two_state(grid, F, G)
gap = E[2] - 0.5*(E[0] + E[1])
assert gap > 0 and E[1] - E[0] < 0.01*gap
assert E[3] - E[2] > 5*gap               # isolated triad
E_fine, _ = two_state(disc_grid(0.42, 7.5), F, G)
gap_fine = E_fine[2] - 0.5*(E_fine[0] + E_fine[1])
assert abs(gap_fine/gap - 1) < 5e-3

# ---- well states: sign of the hop product shows the frustration ----
wells, H3 = well_states(E, vec, grid, rho0, True)
hops = np.array([H3[0, 1], H3[1, 2], H3[2, 0]])
t = np.mean(np.abs(hops))
assert np.prod(hops) > 0
assert np.ptp(np.abs(hops)) < 0.02*t and abs(gap/(3*t) - 1) < 0.02
points = len(x)
in_sector = np.cos(np.arctan2(y, x)) > 0.5
density = wells[:points, 0]**2 + wells[points:, 0]**2
own_weight = density[in_sector].sum()
assert own_weight > 0.9

# ---- same surface without the sign change: order reversed ----
E_free, vec_free = sign_free_surface(grid, F, G)
gap_free = 0.5*(E_free[1] + E_free[2]) - E_free[0]
_, H3_free = well_states(E_free, vec_free, grid, rho0, False)
hops_free = np.array([H3_free[0, 1], H3_free[1, 2], H3_free[2, 0]])
assert gap_free > 0 and E_free[2] - E_free[1] < 0.05*gap_free
assert np.prod(hops_free) < 0
assert abs(gap_free/gap - 1) < 0.15      # longer paths and one-surface error

# ---- one well blocked: the other two split by 2 t ----
bump = 3.0*np.exp(-((x - rho0)**2 + y**2)/(2*0.8**2))
E_pair, _ = two_state(grid, F, G, extra=bump)
pair_split = E_pair[1] - E_pair[0]
assert E_pair[2] - E_pair[1] > 5*pair_split
assert abs(gap/pair_split/1.5 - 1) < 0.10  # longer paths and the blocker's shape

# ---- no linear coupling: sign change absent, singlet lowest ----
G_strong = 0.48
E_merged, _ = two_state(disc_grid(0.6, 10.5), 0.0, G_strong)
singlet_formula = 2*np.sqrt(1 - 2*G_strong)
assert abs(E_merged[0] - singlet_formula) < 1e-3
assert E_merged[1] - E_merged[0] > 0.01
assert E_merged[2] - E_merged[1] < 1e-3

# ---- strain: full levels against the three-site ring ----
weak = strain_coupling*1e-4/quantum
strong = strain_coupling*1e-3/quantum
site_sz = (wells[:points]**2 - wells[points:]**2).sum(axis=0)
E_weak, _ = two_state(grid, F, G, strain=weak)
ring_weak = np.linalg.eigvalsh(H3 + weak*np.diag(site_sz))
assert np.max(np.abs(np.diff(E_weak[:3]) - np.diff(ring_weak))) < 0.05*gap
E_strong, vec_strong = two_state(grid, F, G, strain=strong)
dens = vec_strong[:points, 0]**2 + vec_strong[points:, 0]**2
localised = dens[in_sector].sum()
assert localised > 0.9

# ---- barrier raised by 10 percent at fixed Jahn-Teller energy ----
F_b, G_b = couplings_from(1.1*barrier/jt_energy, jt_energy/quantum)
E_b, _ = two_state(grid, F_b, G_b)
gap_b = E_b[2] - 0.5*(E_b[0] + E_b[1])
assert 0 < gap_b < gap

next_level = (E[3] - E[0])*quantum
print("INPUTS (rough typical, Cu2+ on octahedral oxide site)")
print(f"vibrational quantum           {quantum:.1f} meV")
print(f"Jahn-Teller energy            {jt_energy:.1f} meV")
print(f"barrier between wells         {barrier:.1f} meV")
print(f"moving mass                   {mass_u:.1f} u")
print("SURFACE")
print(f"linear coupling F             {F:.4f} (dimensionless)")
print(f"quadratic coupling G          {G:.4f} (dimensionless)")
print(f"length unit                   {length:.4f} angstrom")
print(f"well radius                   {rho0:.3f} = {rho0*length:.3f} angstrom")
print(f"saddle radius                 {rho_saddle:.3f} (dimensionless)")
print(f"outer intersection radius     {rho_outer:.2f} (dimensionless)")
print(f"scanned depth, barrier        {scan_depth:.3f}, {scan_barrier:.3f} meV")
print(f"sign on inner, outer loop     {sign_inner:+d}, {sign_outer:+d}")
print("FULL TWO-STATE PROBLEM (energies from lowest level)")
for i in range(1, 4):
    print(f"level {i + 1}                       {(E[i]-E[0])*quantum:.5f} meV")
print(f"singlet minus doublet         {gap*quantum:.4f} meV")
print(f"same on finer grid            {gap_fine*quantum:.4f} meV")
print(f"hop magnitude t               {t*quantum:.4f} meV")
print("hops 12, 23, 31               "
      + ", ".join(f"{h*quantum:+.4f}" for h in hops) + " meV")
print(f"weight of well state at home  {own_weight:.4f}")
print("SIGN CHANGE REMOVED (one grid, third digit not converged)")
print(f"doublet minus singlet         {gap_free*quantum:.4f} meV")
print("hops 12, 23, 31               "
      + ", ".join(f"{h*quantum:+.4f}" for h in hops_free) + " meV")
print("ONE WELL BLOCKED (third digit depends on the blocker)")
print(f"pair splitting                {pair_split*quantum:.4f} meV")
print(f"ring gap / pair splitting     {gap/pair_split:.4f} (ideal 3/2)")
print("MERGED INTERSECTIONS (F = 0), units of the quantum")
print(f"quadratic coupling G          {G_strong:.2f}")
print(f"singlet: grid, formula        {E_merged[0]:.5f}, {singlet_formula:.5f}")
print(f"doublet: grid                 {E_merged[1]:.5f}")
print("SIZE OF NEGLECTED EFFECTS")
print(f"temperature equal to 3t       {gap*quantum/k_mev:.2f} K")
print(f"next-level factor at 77 K     {np.exp(-next_level/(k_mev*77)):.4f}")
print(f"strain coupling (rough)       {strain_coupling/1000:.2f} eV per strain")
print(f"strain energy at 1e-4         {weak*quantum:.3f} meV")
print(f"sigma_z in well 1             {site_sz[0]:+.4f}")
print("spacings at 1e-4, full        "
      + ", ".join(f"{d*quantum:.4f}" for d in np.diff(E_weak[:3])) + " meV")
print("spacings at 1e-4, ring        "
      + ", ".join(f"{d*quantum:.4f}" for d in np.diff(ring_weak)) + " meV")
print(f"strain energy at 1e-3         {strong*quantum:.3f} meV")
print(f"ground weight in well 1       {localised:.4f} at strain 1e-3")
print(f"gap with barrier +10%         {gap_b*quantum:.4f} meV")
print(f"spin-orbit, cubic (rough)     {spin_orbit:.0f}, {cubic_splitting:.0f} meV")
print(f"second-order shift (scale)    {spin_orbit**2/cubic_splitting:.2f} meV")
print("its change with distortion    "
      f"{spin_orbit**2*jt_energy/cubic_splitting**2:.2f} meV (scale)")
print("finished without a failed check")
```

Output:

```
INPUTS (rough typical, Cu2+ on octahedral oxide site)
vibrational quantum           40.0 meV
Jahn-Teller energy            200.0 meV
barrier between wells         40.0 meV
moving mass                   16.0 u
SURFACE
linear coupling F             2.9814 (dimensionless)
quadratic coupling G          0.0556 (dimensionless)
length unit                   0.0808 angstrom
well radius                   3.354 = 0.271 angstrom
saddle radius                 2.683 (dimensionless)
outer intersection radius     53.67 (dimensionless)
scanned depth, barrier        200.000, 40.000 meV
sign on inner, outer loop     -1, +1
FULL TWO-STATE PROBLEM (energies from lowest level)
level 2                       0.00000 meV
level 3                       0.51010 meV
level 4                       21.70498 meV
singlet minus doublet         0.5101 meV
same on finer grid            0.5101 meV
hop magnitude t               0.1700 meV
hops 12, 23, 31               -0.1700, -0.1700, +0.1700 meV
weight of well state at home  0.9967
SIGN CHANGE REMOVED (one grid, third digit not converged)
doublet minus singlet         0.5092 meV
hops 12, 23, 31               -0.1697, -0.1697, -0.1697 meV
ONE WELL BLOCKED (third digit depends on the blocker)
pair splitting                0.3344 meV
ring gap / pair splitting     1.5253 (ideal 3/2)
MERGED INTERSECTIONS (F = 0), units of the quantum
quadratic coupling G          0.48
singlet: grid, formula        0.40000, 0.40000
doublet: grid                 0.43348
SIZE OF NEGLECTED EFFECTS
temperature equal to 3t       5.92 K
next-level factor at 77 K     0.0380
strain coupling (rough)       1.50 eV per strain
strain energy at 1e-4         0.150 meV
sigma_z in well 1             -0.9682
spacings at 1e-4, full        0.1646, 0.4537 meV
spacings at 1e-4, ring        0.1628, 0.4551 meV
strain energy at 1e-3         1.500 meV
ground weight in well 1       0.9860 at strain 1e-3
gap with barrier +10%         0.4206 meV
spin-orbit, cubic (rough)     100, 1200 meV
second-order shift (scale)    8.33 meV
its change with distortion    1.39 meV (scale)
finished without a failed check
```
